# Average soliton and Kelly sidebands of an erbium fibre ring

## Premises and conventions

I take a ring of length $L$ made of uniform single-mode fibre. The field is $\mathrm{Re}[A(z,t)e^{-i\omega_0t}]$, with $|A|^2$ the power and $t$ the time in a frame that moves at the group velocity at $\omega_0$. A factor $e^{-i\Omega t}$ in $A$ therefore means the optical frequency $\omega_0+\Omega$. In the fibre I keep second-order dispersion and the Kerr effect:

$$\frac{\partial A}{\partial z}=-\frac{i\beta_2}{2}\frac{\partial^2A}{\partial t^2}+i\gamma|A|^2A,\qquad \beta_2<0 .$$

Two point elements complete the ring. The erbium amplifier sits at $z=0$. An output coupler at $z=sL$ removes the fraction $\kappa$ of the power. Both act equally on all frequencies and change the amplitude alone. In the steady state the power gain is $1/(1-\kappa)$, so that gain balances loss.

Let $p(z)$ be the power relative to its value just behind the amplifier: $p=1$ for $0<z<sL$ and $p=1-\kappa$ for $sL<z<L$, repeated every round trip. I write $A=\sqrt{p}\,u$. The jumps of $A$ at the two elements are carried by $\sqrt p$, so $u$ is continuous.

With $\zeta=z/L$, which counts round trips, I define

$$D_2=\beta_2L,\qquad \bar p=s+(1-\kappa)(1-s),\qquad \delta=\gamma L\bar p,\qquad f(\zeta)=\frac{p}{\bar p}-1 .$$

Here $D_2$ is the round-trip group delay dispersion, $\delta$ is the round-trip self-phase-modulation (SPM) coefficient, and $f$ has period 1 and zero mean. Inserting $A=\sqrt p\,u$ in the fibre equation gives

$$\frac{\partial u}{\partial\zeta}=\frac{i|D_2|}{2}\frac{\partial^2u}{\partial t^2}+i\delta\,[1+f(\zeta)]\,|u|^2u .$$

This is still the full ring model. My plan is to solve it with $f=0$, which gives the average soliton, and then to treat $f$ to first order.

## Step 1: the average soliton

With $f=0$ I look for a single pulse of fixed shape, $u=R(t)e^{i\phi\zeta}$, where $R$ is real and positive, has its peak $A_0$ at $t=0$, and vanishes for $|t|\to\infty$. Then

$$\frac{|D_2|}{2}R''+\delta R^3=\phi R .$$

I multiply by $2R'$ and integrate. The constant is zero because $R$ and $R'$ vanish far away:

$$\frac{|D_2|}{2}R'^2=\phi R^2-\frac{\delta}{2}R^4 .$$

At the peak $R'=0$, hence $\phi=\delta A_0^2/2$, and

$$R'^2=\frac{\delta}{|D_2|}R^2\,(A_0^2-R^2).$$

Now I put $R=A_0\,\mathrm{sech}\,\theta(t)$. The left side becomes $A_0^2\,\mathrm{sech}^2\theta\tanh^2\theta\;\theta'^2$, and the right side is $(\delta A_0^4/|D_2|)\,\mathrm{sech}^2\theta\tanh^2\theta$. So $\theta'^2=\delta A_0^2/|D_2|$ is constant, and with the peak at $t=0$

$$R=A_0\,\mathrm{sech}\frac t\tau,\qquad \frac1{\tau^2}=\frac{\delta A_0^2}{|D_2|},\qquad \phi=\frac{|D_2|}{2\tau^2}.$$

The pulse energy just behind the amplifier, where $p=1$, is $W=\int|u|^2dt=2A_0^2\tau$. I eliminate $A_0^2=W/(2\tau)$ from the width relation:

$$\boxed{\tau=\frac{2|D_2|}{\delta W}}$$

The power falls to half its peak where $\cosh(t/\tau)=\sqrt2$. The full width at half maximum (FWHM) is thus $2\,\mathrm{arccosh}(\sqrt2)\,\tau$, which is 1.763 $\tau$.

## Step 2: switching the periodic perturbation on

I set $x=t/\tau$, $S=\mathrm{sech}\,x$ and $u=A_0e^{i\phi\zeta}[S+v(x,\zeta)]$, with $v=0$ at $\zeta=0$. The relations $|D_2|/(2\tau^2)=\phi$ and $\delta A_0^2=2\phi$ leave $\phi$ as the common factor. I keep first order in $f$ and $v$, which drops the products $fv$ and $v^2$:

$$\frac{\partial v}{\partial\zeta}=i\phi\,(Mv+2S^2v^*)+2i\phi f S^3,\qquad M=\frac{\partial^2}{\partial x^2}-1+4S^2 .$$

To pick out one part of $v$ at a time I use a projection

$$c(\zeta)=\int_{-\infty}^{\infty}(a\,v+b\,v^*)\,dx$$

with functions $a(x)$ and $b(x)$ still to be chosen. I insert the equation for $v$ and its complex conjugate, and move the derivatives in $M$ onto $a$ and $b$ by parts. The boundary terms vanish because $v$ is localised after a finite number of round trips. The result is

$$\frac{dc}{d\zeta}=i\phi\int\left[(Ma-2S^2b)\,v+(2S^2a-Mb)\,v^*\right]dx+2i\phi f\int S^3(a-b)\,dx .$$

## Step 3: the soliton itself recovers each round trip

First I choose $a=b=S$. The soliton equation in scaled form, $S''-S+2S^3=0$, makes both brackets vanish. The drive vanishes as well, since $a-b=0$. Hence $\int S(v+v^*)dx$ stays zero, and the soliton part keeps its energy to first order.

Next I choose $a=-b=g$ with $g=(xS)'$. Differentiating the family $\eta\,\mathrm{sech}(\eta x)$, which solves $U''-\eta^2U+2U^3=0$, with respect to $\eta$ at $\eta=1$ gives

$$g''-g+6S^2g=2S .$$

Both brackets then equal $2S$, and their contribution is proportional to $\int S(v+v^*)dx=0$. The drive integral is

$$2\int S^3g\,dx=2\int\left(S^4+xS^3S'\right)dx=2\cdot\frac34\int S^4dx=2 .$$

A phase shift $\vartheta$ of the soliton is $v=i\vartheta S$. It gives $c=2i\vartheta\int Sg\,dx=2i\vartheta$, because $\int Sg\,dx=\int(S^2+xSS')dx=1$. Therefore

$$\frac{d\vartheta}{d\zeta}=2\phi f(\zeta).$$

Since $f$ has zero mean, $\vartheta$ returns to its value after each round trip. The drive is even in $x$ and the equation preserves parity, so the pulse acquires neither a time shift nor a frequency shift. To first order the soliton of Step 1 thus repeats itself, with the phase $\phi=|D_2|/(2\tau^2)$ per round trip.

## Step 4: the dispersive waves

Far from the pulse $S\to0$, and a wave $v\propto e^{-ikx}$ with $k=\Omega\tau$ is free. I need a pair $(a,b)$ that selects it, including its interaction with the pulse. I take

$$a=(k+i\tanh x)^2e^{ikx},\qquad b=-S^2e^{ikx}.$$

For the first bracket I write $a=he^{ikx}$ with $h=(k+i\tanh x)^2$. Then

$$h'=2i(k+i\tanh x)S^2,\qquad h''=S^2\left(-2S^2-4ik\tanh x+4\tanh^2x\right),$$

and

$$e^{-ikx}\left[Ma+(1+k^2)a\right]=h''+2ikh'+4S^2h=-2S^4 .$$

The right side is $2S^2b\,e^{-ikx}$, so $Ma-2S^2b=-(1+k^2)a$. For the second bracket I use $(S^2)'=-2S^2\tanh x$ and $(S^2)''=4S^2\tanh^2x-2S^4$:

$$e^{-ikx}\left[Mb-(1+k^2)b\right]=2S^2(k+i\tanh x)^2=2S^2a\,e^{-ikx},$$

so $2S^2a-Mb=-(1+k^2)b$. Both brackets reproduce the pair with the same factor, and the projection obeys a closed equation:

$$\frac{dc}{d\zeta}=-i\Delta\,c+2i\phi f(\zeta)\,I(k),\qquad \Delta=\phi\,(1+k^2)=\frac{|D_2|}{2}\left(\frac1{\tau^2}+\Omega^2\right).$$

The meaning of $\Delta$ is direct. The soliton gains the phase $\phi$ per round trip, the free wave gains $-|D_2|\Omega^2/2$, and $\Delta$ is the difference.

**The drive integral.** With $J_n=\int S^ne^{ikx}dx$,

$$I(k)=\int S^3(a-b)\,dx=\int S^3\left[k^2-1+2S^2+2ik\tanh x\right]e^{ikx}dx .$$

Since $(S^3)'=-3S^3\tanh x$, integration by parts gives $\int S^3\tanh x\,e^{ikx}dx=(ik/3)J_3$. From $(S^n)''=n^2S^n-n(n+1)S^{n+2}$ follows

$$J_{n+2}=\frac{k^2+n^2}{n(n+1)}J_n ,$$

so $J_5=(k^2+9)J_3/12$. With $J_1=\pi\,\mathrm{sech}(\pi k/2)$, also $J_3=(k^2+1)J_1/2$. Collecting terms,

$$I(k)=\left[k^2-1+\frac{k^2+9}{6}-\frac{2k^2}{3}\right]J_3=\frac{k^2+1}{2}J_3=\frac{(k^2+1)^2}{4}J_1 .$$

This is nonzero for every real $k$ and even in $k$.

## Step 5: phase matching

I integrate the equation for $c$ over $N$ round trips from $c=0$:

$$c(N)=2i\phi I(k)e^{-i\Delta N}\int_0^Nf(\zeta)e^{i\Delta\zeta}d\zeta .$$

Because $f$ repeats, each round trip contributes the same integral times a phase factor:

$$\int_0^Nf\,e^{i\Delta\zeta}d\zeta=F(\Delta)\sum_{j=0}^{N-1}e^{i\Delta j},\qquad F(\Delta)=\int_0^1f\,e^{i\Delta\zeta}d\zeta,\qquad \left|\sum_{j=0}^{N-1}e^{i\Delta j}\right|=\left|\frac{\sin(N\Delta/2)}{\sin(\Delta/2)}\right| .$$

If $\Delta$ is not a multiple of $2\pi$, the modulus of the sum never exceeds $1/|\sin(\Delta/2)|$, however large $N$ is. If $\Delta=2\pi m$, it equals $N$, and the wave grows in proportion to the number of round trips. Since $\Delta\ge\phi>0$, the integer $m$ is positive. The condition reads

$$\frac{|D_2|}{2}\left(\frac1{\tau^2}+\Omega_m^2\right)=2\pi m,$$

and solving for the offset gives

$$\boxed{\Omega_m=\pm\frac1\tau\sqrt{\frac{4\pi m\,\tau^2}{|D_2|}-1}\,,\qquad m=1,2,\dots}$$

A pair at nonzero offset exists when the root is real and nonzero, which means $\phi<2\pi m$. Subtracting neighbouring orders removes the pulse width:

$$\Omega_{m+1}^2-\Omega_m^2=\frac{4\pi}{|D_2|}.$$

The spacing of the squared offsets therefore yields $|D_2|$ without knowledge of $\tau$.

## Step 6: how fast a sideband grows

For my two-element ring the constant $-1$ in $f$ drops out of $F(2\pi m)$, and

$$F(2\pi m)=\frac{\kappa\,(e^{2\pi ims}-1)}{2\pi im\,\bar p},\qquad |F(2\pi m)|=\frac{\kappa\,|\sin\pi ms|}{\pi m\,\bar p}.$$

I also need the link between $c$ and the free wave. A wave at $\Omega$ slides against the pulse by $|D_2\Omega|$ in time per round trip, so it leaves the pulse region. There $b\to0$ and $a\to(k\pm i)^2e^{ikx}$, with the sign set by the side. Since $|k\pm i|^2=k^2+1$, the spectral amplitude of the departed wave is $|c|/(k^2+1)$.

I compare it with the soliton's own spectral amplitude $J_1$ at the same frequency. At resonance the growth of this ratio per round trip is

$$r_m=\frac{2\phi\,|F(2\pi m)|\,I(k)}{(k^2+1)J_1}=\frac{\phi(1+k^2)}{2}|F(2\pi m)|=\pi m\,|F(2\pi m)|=\frac{\kappa\,|\sin\pi ms|}{\bar p}.$$

The third step uses $\phi(1+k^2)=2\pi m$. An order with integer $ms$ is not driven at first order in $f$.

## Numerical illustration

The ring has 10 m of standard single-mode fibre. I model it with assumed parameters:

- dispersion $|\beta_2|$ = 22 ps²/km, with $\beta_2<0$
- Kerr coefficient $\gamma$ = 1.3 W⁻¹ km⁻¹
- coupler 4 m behind the amplifier, removing the fraction $\kappa$ = 0.3
- pulse energy behind the amplifier $W$ = 80 pJ
- carrier wavelength 1550 nm

The averages follow first. The mean relative power is $\bar p$ = 0.820, so $\delta$ = 0.0107 W⁻¹, and $|D_2|$ = 0.220 ps². The perturbation $f$ takes the values 0.220 before the coupler and −0.146 behind it.

The soliton then has $\tau$ = 0.516 ps and an FWHM of 0.909 ps. Its peak power behind the amplifier is $W/(2\tau)$ = 77.5 W. Its phase per round trip is $\phi$ = 0.413 rad, which is below $2\pi$, so every order from $m=1$ has a real offset.

For the sidebands I convert with $\lambda=2\pi c/(\omega_0\pm\Omega_m)$, where $c$ is here the speed of light and $\Omega_m$ the positive root:

| $m$ | $\Omega_m$ (rad/ps) | $\Omega_m/2\pi$ (THz) | $\lambda$ at $\omega_0+\Omega_m$ (nm) | $\lambda$ at $\omega_0-\Omega_m$ (nm) | $r_m$ |
|---|---|---|---|---|---|
| 1 | 7.31 | 1.16 | 1540.7 | 1559.4 | 0.348 |
| 2 | 10.5 | 1.67 | 1536.7 | 1563.5 | 0.215 |
| 3 | 12.9 | 2.06 | 1533.7 | 1566.7 | 0.215 |

The model ring thus places its first pair of Kelly sidebands 1.16 THz on either side of the carrier.